Hole-barrier lowering at a metal contact to strained silicon-germanium

**Question**

I have an exercise on metal contacts to p-type strained silicon-germanium grown on silicon. It says: "Assume that the absolute alignment of the metal is fixed and that the valence edge of strained Si(1−x)Ge(x) rises by 0.74x eV. Find the change in the hole barrier at x = 0.4."

I am stuck on three points. No metal is named, so I don't see how a barrier can be found. I am also unsure of the sign, because a rising band edge sounds like a rising barrier. Finally, if metal contacts are pinned by interface states, does "fixed alignment" make sense, and does the contact resistivity really fall by exp(change/k_BT)?

**Answer**

**The barrier change**

Use the electron-energy scale, upward positive, and take both levels at the interface. The hole barrier is the distance from the valence edge up to the metal Fermi level:

φ(x) = E_F − E_v(x).

A hole is a missing electron, so its energy increases downward on this scale. To enter the semiconductor from the metal, a hole must go down from E_F to E_v. If E_v rises towards E_F, that distance shrinks, so a rising valence edge means a falling hole barrier.

"Fixed absolute alignment" means that E_F keeps its position relative to a reference level common to all compositions, and that the interface dipole does not change with x. With

E_v(x) = E_v(0) + Δ, Δ = 0.74x eV,

subtraction gives

φ(0) − φ(x) = [E_F − E_v(0)] − [E_F − E_v(0) − Δ] = Δ.

The metal level cancels, which is why no metal is named. The band gap does not enter either. At x = 0.4,

Δ = 0.74 × 0.4 eV = 0.296 eV ≈ 0.30 eV.

The hole barrier is lowered by 0.30 eV. The metal matters for what remains. I take φ(0) = 0.50 eV, which leaves 0.204 eV. This barrier would vanish at x = 0.50/0.74 = 0.68, if the linear law held that far. Beyond that point the contact has no hole barrier in this model.

The slope 0.74 eV is given, and it belongs to a layer that keeps the in-plane lattice spacing of silicon.

**What pinning does to the assumption**

Let interface states of constant density D (per energy and area) lie at a distance δ from the metal, with permittivity ε_i between them. They are neutral when filled up to E_0. Let E_F, E_v and E_0 now denote positions before charge transfer. Moving n electrons per area from the metal into the states costs

w(n) = n(E_0 − E_F) + n²/(2D) + e²n²δ/(2ε_i).

The terms are the level difference, the filling of successively higher states, and the capacitor energy. Setting dw/dn = 0 gives

n/D + e²nδ/ε_i = E_F − E_0.

The negative charge raises the semiconductor levels relative to the metal by d = e²nδ/ε_i. With K = e²Dδ/ε_i we have n/D = d/K, so

d(1/K + 1) = E_F − E_0, d = (1 − S)(E_F − E_0), S = 1/(1 + K).

The barrier is therefore

φ = E_F − E_v − d = S(E_F − E_v) + (1 − S)(E_0 − E_v).

In the alloy E_v rises by Δ. Let E_0 rise by cΔ. The first term changes by −SΔ and the second by (1 − S)(c − 1)Δ, so

lowering = Δ[1 − (1 − S)c].

Pinning by itself does not spoil the answer. If the neutrality level keeps its absolute position (c = 0), the lowering is Δ for any S. If it follows the valence edge (c = 1), the lowering is SΔ. For D = 10¹⁴ eV⁻¹cm⁻², δ = 0.5 nm and vacuum permittivity, S = 0.10, and the lowering is 0.30, 0.16 and 0.03 eV for c = 0, 0.5 and 1. The exercise's assumption is thus a statement about the dipole, and it carries most of the weight.

This balance omits the charge of the depleted acceptors, which is justified at light doping only. I return to it below.

**From barrier to contact resistivity**

From here on, count hole energy E upward from the Fermi level. Take one isotropic parabolic band of mass m and conserve momentum parallel to the interface. The current density is

J = e ∫ 2 d³k/(2π)³ v_z 𝒯(E) (f₁ − f₂),

where 𝒯 is the transmission, E is the energy without the transverse kinetic part E_t, and f₁, f₂ are the occupations on the two sides. Use v_z dk_z = dE/ħ and d²k_t = (2πm/ħ²)dE_t. The prefactor becomes em/(2π²ħ³) = 4πem/h³. For a small voltage V, f₁ − f₂ = −eV ∂f/∂E at total energy E + E_t, and the integral over E_t from 0 to ∞ leaves eV f(E). Hence

1/ρ_c = J/V = (4πe²m/h³) ∫ 𝒯(E) f(E) dE.

If holes pass only above the barrier, 𝒯 = 1 for E > φ and 0 below. For φ ≫ k_BT we may use f ≈ exp(−E/k_BT), so the integral is k_BT exp(−φ/k_BT). With A* = 4πemk_B²/h³,

ρ_c = [k_B/(eA*T)] exp(φ/k_BT).

This is the thermionic limit, and in it ρ_c does fall by exp(Δ/k_BT). At 300 K the factor is 9.4 × 10⁴. For m = 0.3 electron masses, the formula gives 2.00 Ω cm² on silicon and 2.13 × 10⁻⁵ Ω cm² on the alloy. Mass, permittivity and doping are held equal for the two compositions throughout, so that only the barrier changes.

**Tunnelling through the depletion layer**

Let N be the acceptor density, ε the permittivity, and ζ the depth of the Fermi level inside the bulk band. The barrier top then lies U_b = φ + ζ above the bulk edge. Full depletion gives U'' = e²N/ε, so

U(z) = U_b(1 − z/W)², W = √(2εU_b/(e²N)).

For a hole at energy E + ζ = rU_b above the bulk edge, the WKB transmission is exp(−Q), with

Q = (2/ħ) ∫ √(2m(U − rU_b)) dz.

Put y = 1 − z/W. Then

Q = (2W√(2mU_b)/ħ) ∫ √(y² − r) dy, y from √r to 1.

The antiderivative is ½[y√(y² − r) − r ln(y + √(y² − r))]. Its limits give

½[√(1 − r) − r ln((1 + √(1 − r))/√r)],

and the logarithm equals artanh√(1 − r). Inserting W turns W√(2mU_b)/ħ into U_b/E₀₀, so

Q = (U_b/E₀₀)[√(1 − r) − r artanh√(1 − r)], E₀₀ = (eħ/2)√(N/(mε)).

Above the top I set 𝒯 = 1.

**Light doping: nearly thermionic**

Take N = 10¹⁵ cm⁻³ and relative permittivity 13. Set ζ = 0, so that one simple formula serves both compositions. This is an idealization. At this doping the Fermi level really lies outside the bulk band, by k_BT ln(N_v/N) ≈ 0.22 eV, where N_v = 2(2πmk_BT/h²)^(3/2) ≈ 4 × 10¹⁸ cm⁻³ for m = 0.3 electron masses. On silicon this leaves a band bending of about 0.28 eV, which makes the tunnelling correction below somewhat smaller. On the alloy, 0.22 eV exceeds the barrier of 0.204 eV, so no depletion layer would form and the bulk edge would limit the current instead. The alloy figures in this section therefore illustrate the formula for a barrier of 0.204 eV and are not a prediction for a contact at this doping.

Two further limits apply. A depletion layer with a band bending of 0.204 eV would be about 0.54 μm wide, whereas a layer with x = 0.4 keeps the in-plane lattice spacing of silicon only up to a thickness of about 5 nm in equilibrium, or some tens of nanometres when grown metastably. Also, the thermionic formula assumes that holes cross the region near the barrier top without collisions. The slope there is 2U_b/W, so the barrier falls by k_BT within k_BT W/(2U_b) ≈ 22 nm on silicon, with U_b = 0.50 eV and W ≈ 0.85 μm. The mean free path of holes in silicon is only of order 10 nm, so collisions add a resistance comparable with the thermionic one. The resistivities in this section are collision-free values, and collisions would raise them.

At a depth u below the top, s = √(1 − r) = √(u/φ) is small. Since artanh s ≈ s + s³/3,

s − (1 − s²)(s + s³/3) ≈ 2s³/3,

and therefore

Q ≈ (u/u₀)^(3/2), u₀ = φ[3E₀₀/(2φ)]^(2/3).

Holes at depth u are more numerous than those at the top by exp(u/k_BT). Tunnelling multiplies the thermionic conductance by

F = 1 + (1/k_BT) ∫ exp[−(u/u₀)^(3/2)] exp(u/k_BT) du.

The upper limit may be taken as infinity, since Q grows faster than u/k_BT and the integrand is negligible far below the top. Expand the second exponential and substitute t = (u/u₀)^(3/2) in each term:

F = 1 + Σ (2/3) Γ(2(n+1)/3) (u₀/k_BT)^(n+1)/n!, n = 0, 1, 2, …

The leading excess is proportional to u₀, hence to E₀₀^(2/3) and N^(1/3). It fades slowly with decreasing doping. Here F = 1.183 on silicon and 1.131 on the alloy, so

ρ_c = 2.00/1.183 = 1.69 Ω cm² and 2.13 × 10⁻⁵/1.131 = 1.88 × 10⁻⁵ Ω cm².

The full conductance integral gives the same values to these digits. The ratio is 9.0 × 10⁴, close to the thermal factor. The excess itself belongs to the WKB rule: a real wave is partly reflected even above a sharp top, which at an abrupt junction can outweigh the excess and leave the conductance below the thermionic value (at about 0.38 of it on both compositions for the model metal used under Reflection below, so that the ratio hardly changes), and which 𝒯 = 1 ignores.

In this model, with ζ = 0 at all temperatures, one can recover the barrier from the temperature dependence, since

ln(ρ_cT) = φ/k_BT − ln F + constant.

F grows with 1/k_BT, so the slope against 1/k_BT lies slightly below φ. Between 290 and 310 K, the computed resistivities give 0.4955 and 0.2007 eV, a difference of 0.295 eV. Most of the error cancels, and the lowering is recovered to about 1 meV.

**Heavy doping: a much smaller gain**

At N = 10²⁰ cm⁻³, E₀₀ = 0.094 eV, well above k_BT ≈ 0.026 eV, and holes tunnel near the Fermi level. To see what the barrier change does, write v = y√U_b and let E' = rU_b be the energy above the bulk edge:

Q = (2/E₀₀) ∫ √(v² − E') dv, v from √E' to √U_b.

Differentiating with respect to the upper limit at fixed E' gives

∂Q/∂U_b = (2/E₀₀)√(U_b − E') × 1/(2√U_b) = √(1 − r)/E₀₀ ≤ 1/E₀₀.

At each energy the transmission therefore grows by at most exp(Δ/E₀₀). The ratio of the two conductances is a weighted average of these gains, so within this WKB model it obeys the same bound:

gain ≤ exp(0.296/0.094) ≈ 23.

With the bulk edge at the Fermi level (ζ = 0), the integral gives 8.8 × 10⁻⁷ Ω cm² on silicon and 4.9 × 10⁻⁸ Ω cm² on the alloy, a ratio of 18. The same 0.296 eV that gained almost five orders of magnitude at light doping now gains little more than one. Using exp(Δ/k_BT) for a heavily doped contact would be badly wrong.

The ratio depends on details that the barrier subtraction does not contain:

- Degeneracy. One band of mass 0.3 holding 10²⁰ holes per cm³ has ζ = 0.26 eV. Including it gives 7.5 × 10⁻⁸ and 6.2 × 10⁻⁹ Ω cm², a ratio of 12. The absolute values fall by about a factor of ten, so they are far less certain than the ratio. These figures, and those under Reflection below, keep the full-depletion parabola down to the bulk edge. In fact holes remain where U < ζ; their charge weakens the field and thickens the barrier. Including it in Poisson's equation through the local hole density raises the resistivities to about 1.3 × 10⁻⁷ and 9 × 10⁻⁹ Ω cm² and the ratio to about 15. The depletion widths are also comparable to the mean acceptor spacing N^(−1/3) ≈ 2.2 nm, so a smooth acceptor charge is only a rough description.
- Mass. For m = 0.2 and ζ = 0 the ratio is 11. A lighter hole has a larger E₀₀ and feels the barrier less. Unequal material constants matter too: masses 0.277 and 0.25 with relative permittivities 11.7 and 13.5 for silicon and alloy change the ζ = 0 ratio from 18 to 12.
- Temperature. At 400 K and ζ = 0 the ratio is 16.
- Reflection. I also solved the wave equation at the Fermi energy with ζ = 0.26 eV, joining the barrier to a model metal of band depth 5 eV and mass 1. The transmission is 0.052 on silicon and 0.32 on the alloy, against 0.032 and 0.34 from WKB. The gain at this energy is 6.2 instead of 10.7. Integrated over all energies, the wave transmission gives a resistivity ratio of about 8 instead of 12. WKB is a rough tool for barriers this transparent.

**Where the 0.30 eV itself can change**

*Image force.* A hole at distance z from the metal is attracted by its image, which adds −e²/(16πεz) to its energy. At heavy doping and ζ = 0, the contact fields are 3.7 and 2.4 MV/cm, and the barrier tops fall from 0.500 to 0.302 eV and from 0.204 to 0.051 eV. The difference of the tops is then 0.25 eV, because the higher barrier has the larger field and loses more. These numbers are only estimates of size. For a constant force 𝓕 the top lies where 𝓕 = e²/(16πεz²), and the total reduction there is 2𝓕z. On silicon this gives z ≈ 0.198 eV/(2 × 0.37 eV/nm) ≈ 0.3 nm, an atomic distance, where a continuum permittivity is doubtful. The resistivities above leave the image force out.

*Depletion charge.* The ionized acceptors also contribute to the dipole across the gap δ. Their areal density NW adds e²δNW/ε_i to the potential step before the interface states respond. The balance becomes

d = K(E_F − E_0 − d) + e²δNW/ε_i,

so the extra shift is S e²δNW/ε_i. From K = 1/S − 1 ≈ 9 and D = 10¹⁴ eV⁻¹cm⁻², e²δ/ε_i ≈ 9 × 10⁻¹⁴ eV cm². At N = 10²⁰ cm⁻³ the shift is about 0.09 eV per nm of depletion width. The lower barrier has a narrower depletion layer, hence a smaller upward shift of E_v. With φ(0) held at 0.50 eV, ζ = 0, c = 0 and W = 2.68 nm on silicon, the lowering ℓ obeys

ℓ = 0.296 − 0.09 × 2.68 × [1 − √((0.50 − ℓ)/0.50)] (in eV),

whose solution is ℓ ≈ 0.23 eV. Thus, for this gap model, heavy doping breaks the fixed-dipole assumption even when the neutrality level stays put.

*Strain relaxation.* The lattice mismatch is roughly 0.042x, so the in-plane strain is ε∥ = −0.042 × 0.4 = −0.0168. No force acts on the free surface: C₁₁ε⊥ + 2C₁₂ε∥ = 0. With C₁₂/C₁₁ roughly 0.38, ε⊥ = 0.0128. The shear part of the strain energy of the p-like valence states is

H = −3b Σ ε_ii(L_i² − 2/3), i = x, y, z.

The heavy-hole state has L_z = ±1, with mean values L_z² = 1 and L_x² = L_y² = 1/2. It shifts by

−3b[ε⊥/3 − 2ε∥/6] = −b(ε⊥ − ε∥).

For b roughly −2.3 eV this is 2.3 × 0.0296 = 0.068 eV upward. Spin-orbit coupling does not alter this shift, since no other state shares the heavy hole's angular momentum along the axis. Full relaxation removes this contribution. It also changes the hydrostatic part, which I have not calculated, so 0.296 − 0.068 eV is not a prediction for a relaxed layer. With a spin-orbit splitting of roughly 0.14 eV, the light-hole edge lies 0.069 eV below the heavy-hole edge. Since ζ = 0.26 eV is much larger, the one-band picture is itself strained at heavy doping: a second band would be occupied too.

**Beside a real contact**

The parameters are in the regime of a titanium-silicide contact to a p-type source or drain, with the limit that the slope 0.74 eV belongs to a planar, biaxially strained layer, while alloy grown in a recess is strained differently. A barrier near 0.5 eV on silicon and active doping of 10²⁰ cm⁻³ or somewhat more are rough typical values; good modern contacts reach roughly 10⁻⁹ to 10⁻⁸ Ω cm². The calculated 6 × 10⁻⁹ Ω cm² falls in that range, but this is no confirmation of the model. It rests on ζ = 0.26 eV from a single light band. A density-of-states mass of 0.55 to 1.15, with the tunnelling mass kept at 0.3 and screening by the holes included, gives ζ = 0.14 to 0.06 eV and 1.4 to 2.6 × 10⁻⁸ Ω cm² on the alloy, above that range. An assumption that matters much in a real device is the fixed dipole. In the pinning model with S = 0.10, the lowering moves from 0.30 to 0.03 eV as the neutrality level goes from staying put to following the valence edge. The relevant x is also the composition at the metal after silicide formation: a change of 0.05 in x moves the lowering by 0.037 eV.

Finally, the result concerns the metal interface. A hole that continues from the alloy into silicon meets the valence step Δ = 0.296 eV at the buried junction. Doping and band bending there decide how much it resists the current, so a lower contact barrier does not by itself guarantee a lower resistance for the whole path.

For the exercise as set, the answer is a lowering of 0.30 eV. The numerical output below lists the main computed values, though not every variant quoted; the estimates for the depletion charge and for the limits of the light-doping case are worked by hand above.

Numbers as computed

```
Valence-edge slope: 0.74 eV per unit Ge fraction
Germanium fraction: 0.4
Barrier lowering: 0.296 eV
Barrier lowering, two figures: 0.30 eV
Hole barrier on Si: 0.500 eV
Hole barrier on SiGe: 0.204 eV
Ge fraction where barrier vanishes: 0.676
Temperature: 300 K
Hole mass: 0.3 electron masses
Relative permittivity: 13.0
Light doping: 1.0e+15 cm^-3
Heavy doping: 1.0e+20 cm^-3
Arrhenius barrier, Si: 0.4955 eV
Arrhenius barrier, SiGe: 0.2007 eV
Arrhenius lowering: 0.2948 eV
Thermal factor exp(lowering/kT): 9.388e+04
Thermionic-formula rho, Si and SiGe: 2.000e+00, 2.130e-05 ohm cm^2
Light-doping tunnelling factor F, Si and SiGe: 1.183, 1.131
Light-doping rho, Si and SiGe: 1.691e+00, 1.884e-05 ohm cm^2
Light-doping rho ratio Si/SiGe: 8.975e+04
Tunnelling energy E00, heavy doping: 0.0940 eV
Heavy-doping rho, zeta=0, Si and SiGe: 8.79e-07, 4.87e-08 ohm cm^2
Heavy-doping rho ratio Si/SiGe, zeta=0: 18.03
One-band Fermi energy zeta: 0.260 eV
Same with zeta, Si and SiGe: 7.53e-08, 6.18e-09 ohm cm^2
Ratio with zeta: 12.18
Ratio for mass 0.2, zeta=0: 10.81
Ratio at 400 K, zeta=0: 15.81
Metal band depth in wave model: 5.0 eV
Fermi-energy wave transmission, Si and SiGe: 0.0518, 0.3228
Fermi-energy WKB transmission, Si and SiGe: 0.0323, 0.3446
Transmission gain, wave and WKB: 6.23, 10.66
Depletion width, zeta=0, Si: 2.68 nm
Contact field, zeta=0, Si: 3.73 MV/cm
Barrier top with image force, Si: 0.302 eV
Depletion width, zeta=0, SiGe: 1.71 nm
Contact field, zeta=0, SiGe: 2.38 MV/cm
Barrier top with image force, SiGe: 0.051 eV
Lowering of barrier top with image force: 0.252 eV
Interface-state density: 1.0e+14 eV^-1 cm^-2
Interface dipole distance (vacuum permittivity): 0.5 nm
Pinning parameter S: 0.100
Pinned lowering, neutrality level follows by c=0.0: 0.296 eV
Pinned lowering, neutrality level follows by c=0.5: 0.163 eV
Pinned lowering, neutrality level follows by c=1.0: 0.029 eV
Shear deformation potential b (rough): -2.3 eV
Elastic ratio C12/C11 (rough): 0.38
Lattice mismatch Ge/Si (rough): 0.042
Spin-orbit splitting (rough): 0.14 eV
In-plane and normal strain: -0.0168, 0.0128
Valence-edge rise from shear strain alone: 0.068 eV
Heavy-light hole splitting: 0.069 eV
```
